Dear colleague,

A cell on an energised write line, but away from the selected crossing, feels the field of that one line. The five problems below lead from the energy of such a half-selected cell to the number of bits that an array loses by thermal activation.

The conventions are these. The cell is a single domain of volume $V$ with uniaxial anisotropy constant $K$ and magnetisation $M_s$. Its moment turns coherently, at an angle $\theta$ to the easy axis, in the plane that holds the easy axis and the field. I write
\begin{equation}
E_0=KV,\qquad H_k=\frac{2K}{\mu_0M_s},\qquad h=\frac{H}{H_k},\qquad \Delta=\frac{E_0}{k_BT},
\end{equation}
with $H$ the magnitude of the line's field and $0<h<1$. The stored state is $\theta=0$. Since $\mu_0M_sVH=2E_0h$, a field at angle $\psi$ to the easy axis gives
\begin{equation}
\frac{E(\theta)}{E_0}=\sin^2\theta-2h\cos(\theta-\psi).
\end{equation}

\subsection*{Problem 1. A field along the easy axis}

The line's field opposes the stored state, so $\psi=\pi$. Find the barrier out of the stored state and the barrier back into it.

\textbf{Solution.} The energy and its slope are
\begin{equation}
\frac{E}{E_0}=\sin^2\theta+2h\cos\theta,\qquad
\frac{1}{E_0}\frac{dE}{d\theta}=2\sin\theta\,(\cos\theta-h).
\end{equation}
The stationary points are $\theta=0$, $\theta=\pi$ and $\cos\theta=h$. The second derivative, in units of $E_0$, is $2(1-h)$ at $\theta=0$, $2(1+h)$ at $\theta=\pi$ and $-2(1-h^2)$ at $\cos\theta=h$. The first two points are therefore minima, with energies $2hE_0$ and $-2hE_0$. The third condition gives two maxima, one on each side of the easy axis, both of energy
\begin{equation}
\frac{E_{\max}}{E_0}=(1-h^2)+2h^2=1+h^2 .
\end{equation}
Subtracting the energies of the minima gives
\begin{equation}
E_{\rm out}=E_0(1-h)^2,\qquad E_{\rm back}=E_0(1+h)^2 .
\end{equation}
A cell whose stored state lies along the field sits in the deeper well. It is held by the larger barrier $E_0(1+h)^2$.

\subsection*{Problem 2. A field along the hard axis}

Repeat the calculation for $\psi=\pi/2$.

\textbf{Solution.} Now
\begin{equation}
\frac{E}{E_0}=\sin^2\theta-2h\sin\theta,\qquad
\frac{1}{E_0}\frac{dE}{d\theta}=2\cos\theta\,(\sin\theta-h).
\end{equation}
The minima satisfy $\sin\theta=h$. There are two of them, mirror images with opposite signs of $\cos\theta$, and each has energy $-h^2E_0$. The moment can pass between them through $\theta=\pi/2$, at energy $(1-2h)E_0$, or through $\theta=-\pi/2$, at the higher energy $(1+2h)E_0$. The lower pass sets the barrier:
\begin{equation}
E_{\rm out}=E_{\rm back}=E_0\left[(1-2h)+h^2\right]=E_0(1-h)^2 .
\end{equation}
The escape barrier agrees with that of Problem 1, although both the minimum and the pass have moved. The way back differs: under the hard-axis field it is as easy as the way out. The hard-axis field also treats both stored states alike, so the data pattern does not matter on that line.

\subsection*{Problem 3. From a barrier to an error probability}

A cell receives $k$ identical pulses of length $t_p$, with total exposure $t=kt_p$. Find the probability $p$ that it ends in the wrong state.

\textbf{Solution.} I use four premises. First, the moment stays in thermal equilibrium within its well, including during the pulse edges. Second, the barrier is many $k_BT$ high, and escape follows the Arrhenius law
\begin{equation}
\Gamma=f_0\,e^{-\Delta(1-h)^2},
\end{equation}
where $f_0$ is the total attempt rate in the applied field. Third, the return rate $\Gamma'$ has the same $f_0$ and its own barrier. Fourth, flips between pulses are left out for now. I count the pulse edges at full field; at fixed $f_0$ this can only raise the escape rate, since the barrier falls as $h$ grows.

During a pulse the probability of the wrong state obeys
\begin{equation}
\frac{dp}{d\tau}=\Gamma(1-p)-\Gamma'p .
\end{equation}
Each pulse multiplies the distance of $p$ from its stationary value $\Gamma/(\Gamma+\Gamma')$ by $e^{-(\Gamma+\Gamma')t_p}$. The exposures therefore add, and from $p=0$ one obtains
\begin{equation}
p=\frac{\Gamma}{\Gamma+\Gamma'}\left[1-e^{-(\Gamma+\Gamma')t}\right].
\end{equation}
For $x\ge0$ we have $x-x^2/2\le1-e^{-x}\le x$. Problems 1 and 2 give $\Gamma'\le\Gamma$, hence $\Gamma+\Gamma'\le2\Gamma$, and so
\begin{equation}
\Gamma t\,(1-\Gamma t)\le p\le\Gamma t .
\end{equation}
When $\Gamma t\ll1$, the error probability is $\Gamma t$ for either field direction, with a relative error of at most $\Gamma t$.

\subsection*{Problem 4. The array}

Let $N$ identical, non-interacting cells each receive the exposure $t$. On an easy-axis line, let $N$ count the cells whose stored state opposes the field. Find the expected number of disturbed bits.

\textbf{Solution.} Expectations add, so $\langle n\rangle=Np$. For $\Gamma t\ll1$,
\begin{equation}
\langle n\rangle\simeq N f_0\,t\,e^{-\Delta(1-h)^2}.
\end{equation}
The smallness condition applies to each cell; $\langle n\rangle$ itself may exceed one. The probability of at least one disturbed bit is at most $\langle n\rangle$, by the union bound.

The prefactor carries the details of the escape. The opposing easy-axis field offers two passes of equal height. Under the hard-axis field the higher pass has the barrier $E_0(1+h)^2$, so at equal attempt rates per pass it adds a fraction $e^{-4h\Delta}$ to the escape rate through the lower one. For $4h\Delta\gg1$, $f_0$ is then twice as large for the easy-axis field. More generally, replacing $f_0$ by $cf_0$ multiplies the expected number by $c$.

For a budget of $\varepsilon$ expected disturbs, set $\langle n\rangle=\varepsilon$ and define $L=\ln(Nf_0t/\varepsilon)$. If $0<L<\Delta$, solving for the stability at fixed $h$, or for the field at fixed $\Delta$, gives
\begin{equation}
\Delta_{\rm req}=\frac{L}{(1-h)^2},\qquad
h_{\max}=1-\sqrt{\frac{L}{\Delta}} .
\end{equation}

\subsection*{Problem 5. Your CoFeB cell}

Take a model CoFeB cell with $\Delta=$ 70, a half-select field $h=$ 0.3 and pulses of 10 ns. Assume an attempt rate $f_0$ of 10⁹ s$^{-1}$, a line with $N=$ 1000 half-selected cells, and $k=$ 10⁸ pulses on each. If the field lies along the easy axis, let all these cells oppose it. Find the expected number of disturbs, and what a budget of $\varepsilon=$ 10⁻⁶ (also assumed) demands.

\textbf{Solution.} The reduced barrier is
\begin{equation}
\frac{E_{\rm out}}{k_BT}=\Delta(1-h)^2,
\end{equation}
which equals 34.3. The escape rate is $\Gamma=$ 1.27 × 10⁻⁶ s$^{-1}$, so one pulse flips one cell with probability 1.27 × 10⁻¹⁴.

The total exposure is $t=$ 1 s. This gives $\Gamma t=$ 1.27 × 10⁻⁶ per cell, which meets the smallness condition. The line as a whole then has
\begin{equation}
\langle n\rangle\simeq N\Gamma t,
\end{equation}
or 0.00127 expected disturbs. With the common assumed $f_0$, this number holds for either field direction.

Now restore the flips between pulses. At rest the barrier is $E_0$. With the same $f_0$, a total rest time $t_r$ contributes, relative to the pulses,
\begin{equation}
\frac{t_r}{t}\,e^{-\Delta h(2-h)} .
\end{equation}
The exponential factor is 3.13 × 10⁻¹⁶. For equal rest and pulse times, that is the relative size of the omitted term. The half-select exposure, rather than storage at rest, then sets the error count.

The assumed budget is missed. Meeting it at the same field requires $\Delta_{\rm req}=$ 84.6. Keeping the given $\Delta$ instead requires lowering the half-select field to $h_{\max}=$ 0.231. This bound protects the half-selected cells; whether the selected cell still switches is a separate condition on the combined field of both lines.

Two sensitivities follow. Raising $h$ by 0.01 multiplies the expected number by 2.65. Doubling $f_0$ doubles that number, and a rise of $\Delta$ by $\ln2/(1-h)^2$, here 1.41, offsets it. The field enters through the exponent and the attempt rate through the prefactor, so an error in $h$ is amplified by the slope
\begin{equation}
\frac{\partial\ln\langle n\rangle}{\partial h}=2\Delta(1-h),
\end{equation}
which is 98 for this cell at fixed $f_0$.